# Single- against triple-wavevector order in fluorite from the quartic Landau energy, part 2

In cubic fluorite hafnia or zirconia, with lattice parameter $L$, oxygen ions sit at $\mathbf r=\frac L4(2n_1+1,\;2n_2+1,\;2n_3+1)$ with integers $n_i$. Columns of these ions shift along their own axis in three X-point patterns:

$$\begin{aligned}
\mathbf u_1&=q_1\,\hat{\mathbf x}\,(-1)^{n_2+n_3},\\
\mathbf u_2&=q_2\,\hat{\mathbf y}\,(-1)^{n_1+n_3},\\
\mathbf u_3&=q_3\,\hat{\mathbf z}\,(-1)^{n_1+n_2}.
\end{aligned}$$

The problem is whether one wave or three equal waves have the lowest energy. The amplitudes $q_i$ (nm) are uniform and classical. With $S=q_1^2+q_2^2+q_3^2$ and $P=q_1^2q_2^2+q_2^2q_3^2+q_3^2q_1^2$, symmetry makes the energy even in each amplitude. To fourth order, per formula unit and relative to the undistorted crystal,

$$F=aS+bS^2+cP. \tag{1}$$

Here $a$ is in eV/nm$^2$, and $b$ and $c$ are in eV/nm$^4$. The sharing of amplitude is limited by

$$0\le P\le \frac{S^2}{3}. \tag{2}$$

The first derivation compared states of equal $S$ and found:

**For $a<0$, $b>0$ and $b+c/3>0$, single-wavevector order has the lowest energy exactly when $c>0$, and triple-wavevector order exactly when $c<0$.**

These conditions on $a$, $b$ and $c$ are kept below. For $n$ equal waves, with $\beta_1=b$, $\beta_2=b+c/4$ and $\beta_3=b+c/3$,

$$S_n=-\frac{a}{2\beta_n},\qquad F_n=-\frac{a^2}{4\beta_n}. \tag{3}$$

A clamped crystal is held at its cubic strain. Otherwise the normal strains $e_i$, with $e_h=e_1+e_2+e_3$ and $d_i=e_i-e_h/3$, add the coupling energy $g_h e_hS+g_t\sum_i d_iq_i^2$ and the elastic energy

$$v\left[\frac{C_{11}}2\sum_i e_i^2+C_{12}\sum_{i<j}e_ie_j\right].$$

Here $v$ is the volume per formula unit, $C_{11}$ and $C_{12}$ are elastic constants, $K_t=v(C_{11}-C_{12})$ and $K_h=v(C_{11}+2C_{12})$. In a stress-free crystal, $e_h=-3g_hS/K_h$ and $d_i=-(g_t/K_t)(q_i^2-S/3)$, and $b,c$ are replaced by

$$\begin{aligned}
b^*&=b-\frac{3g_h^2}{2K_h}-\frac{g_t^2}{3K_t},\\
c^*&=c+\frac{g_t^2}{K_t}. \tag{4}
\end{aligned}$$

### Second derivation: find every stationary state

This route uses the slopes and curvatures of $F$ and does not compare energies. From $\partial S/\partial q_i=2q_i$ and $\partial P/\partial q_i=2q_i(S-q_i^2)$,

$$\begin{aligned}
\frac{\partial F}{\partial q_i}&=2q_iB_i,\\
B_i&=a+2bS+c(S-q_i^2). \tag{5}
\end{aligned}$$

At a stationary state each amplitude either vanishes or has $B_i=0$. For two nonzero amplitudes, subtracting the conditions gives $c(q_i^2-q_j^2)=0$. If $c\ne0$, all nonzero amplitudes have equal magnitude. Apart from the origin, the stationary states therefore have one, two or three equal waves.

Let $t=S/n$ be the common square. Then $B_i=0$ reads

$$a+[2nb+(n-1)c]\,t=0, \tag{6}$$

which gives $S_n=nt=-a/(2\beta_n)$ again.

To find the curvatures, differentiate (5). In $B_i$ the combination $S-q_i^2$ does not contain $q_i$, so $\partial B_i/\partial q_i=4bq_i$. For $j\ne i$, $\partial B_i/\partial q_j=(4b+2c)q_j$. Thus

$$\begin{aligned}
H_{ii}&=2B_i+8bq_i^2,\\
H_{ij}&=(8b+4c)q_iq_j\quad(i\ne j).
\end{aligned}$$

Take the nonzero amplitudes positive; reversing signs does not change the eigenvalues, since $F$ is even in each amplitude. The block belonging to the active waves has diagonal entries $8bt$ and off-diagonal entries $(8b+4c)t$. It has two kinds of eigenvector.

- Changing all active amplitudes equally gives $8bt+(n-1)(8b+4c)t=4[2nb+(n-1)c]t=-4a$, by (6).
- Changes that add to zero give $8bt-(8b+4c)t=-4ct$. There are $n-1$ of these.

A wave with zero amplitude has no off-diagonal entries. Its curvature is $2(a+2bS+cS)$. Since $a+2bS=-c(S-t)$ from the active waves, this equals $2ct$, and it occurs $3-n$ times.

The radial curvature $-4a$ is positive in all three kinds of state. The remaining curvatures are:

- one wave: $2cS_1$, twice;
- two waves: $-2cS_2$ and $cS_2$;
- three waves: $-4cS_3/3$, twice.

The two-wave state has curvatures of both signs for either sign of $c$, so it is a saddle. At the origin the curvature is $2a<0$ in every direction.

A lowest state exists. Because $0\le P\le S^2/3$, the energy satisfies $F\ge aS+mS^2$, with $m$ the smaller of $b$ and $b+c/3$. This grows without limit at large $S$, so the continuous function $F$ attains its minimum at a finite amplitude. The minimum is stationary and has no negative curvature. For $c>0$ the single-wave states alone qualify; for $c<0$ the triple-wave states alone qualify. At $c=0$ condition (5) leaves the whole sphere $S=-a/(2b)$, as before.

For $c>0$ the saddle also sets the barrier between single-wave states, if the amplitudes stay uniform. A path from one axis to another must cross a surface where the two largest squares are equal. Call them $s$, with $S/3\le s\le S/2$; the third square is $S-2s$, and

$$P=s^2+2s(S-2s)=2sS-3s^2 .$$

Its derivative $2S-6s$ is not positive in this range, so $P$ is least at $s=S/2$, the two-wave state. A path that reverses one wave must also cross such a surface or pass through the origin, where $F=0>F_2$. The barrier is

$$F_2-F_1=\frac{a^2c}{16\,b\,(b+c/4)}.$$

It is reached by turning from one axis to the next while $S$ takes its best value at each angle. It vanishes as $c\to0$, as does the transverse curvature $2cS_1$.

### What each derivation assumes

Both derivations need the symmetry that makes the energy even in each amplitude, uniform classical waves, and the absence of other distortions. Both apply to clamped or stress-free crystals once the matching coefficients are used.

The first assumes that anisotropy enters through $cP$ alone. The dependence on $S$ may have any form that leaves an ordered lowest state, and no derivatives are needed. It identifies the global minimum directly, but it does not say whether a losing state is metastable.

The second assumes the explicit quartic polynomial and needs a separate argument that a minimum exists. In return it shows that the losing state is unstable, not metastable, and it supplies the transverse stiffness and the saddle. The statement about metastability belongs to the quartic model; sixth-order anisotropy can create additional minima.

### A worked example

Take round parameters in the rough regime of hafnia: $a=-200$ eV/nm$^2$, $b=1.2\times10^5$ eV/nm$^4$ and $c=1.0\times10^5$ eV/nm$^4$. The clamped energies per formula unit are

$$F_1=-\frac{200^2}{4(1.2\times10^5)}=-0.0833\ \text{eV},$$

$$F_3=-\frac{200^2}{4(1.533\times10^5)}=-0.0652\ \text{eV}.$$

For the strain, take $L=0.51$ nm, $C_{11}=550$ GPa, $C_{12}=100$ GPa, $g_h=-900$ eV/nm$^2$ and $g_t=-1800$ eV/nm$^2$. Then $v=L^3/4=0.0332$ nm$^3$, $K_t=93.14$ eV and $K_h=155.24$ eV. The shift of $c$ is

$$\frac{g_t^2}{K_t}=\frac{1800^2}{93.14}=3.48\times10^4\ \text{eV/nm}^4,$$

so $c^*=1.348\times10^5$ eV/nm$^4$. Equation (4) also gives

$$\begin{aligned}
b^*&=1.2\times10^5-0.078\times10^5-0.116\times10^5\\
&=1.006\times10^5\ \text{eV/nm}^4 .
\end{aligned}$$

The single amplitude is $\sqrt{200/(2b^*)}=0.0315$ nm. The stress-free energies are $-0.0994$, $-0.0745$ and $-0.0687$ eV for one, two and three waves. Single order wins over triple order by 0.031 eV per formula unit, and the uniform barrier is 0.025 eV. A numerical minimization over all three amplitudes and three normal strains gives the same lowest energy, $-0.0994$ eV.

The volume strain is $-3g_hS_1/K_h=1.7$ percent. The axial strain exceeds the lateral strain by $-g_tS_1/K_t=1.9$ percent, so the crystal lengthens along the axis of the wave.

Now change $c$ to $-2.0\times10^4$ eV/nm$^4$ and keep everything else. The clamped crystal chooses three waves, at $-0.0882$ eV against $-0.0833$ eV for one. When the strain relaxes, $c^*=+1.48\times10^4$ eV/nm$^4$ and one wave wins at $-0.0994$ eV. This is the same single-wave energy as before, because $b^*$ does not contain $c$.

### A film held in its plane

A capacitor film on a stiff support has fixed in-plane strains $e_1=e_2=m$ and a free thickness strain $e_3$. The terms containing $e_3$ are

$$\frac{vC_{11}}2e_3^2+(2vC_{12}m+G)e_3,\qquad G=\sum_i\gamma_iq_i^2 .$$

Since $\partial d_3/\partial e_3=2/3$ and $\partial d_1/\partial e_3=-1/3$, the couplings are $\gamma_3=g_h+2g_t/3=-2100$ eV/nm$^2$ and $\gamma_1=\gamma_2=g_h-g_t/3=-300$ eV/nm$^2$. Minimizing over $e_3$ gives $-(2vC_{12}m+G)^2/(2vC_{11})$. The part linear in $G$ amounts to giving the film its disordered thickness strain $-2C_{12}m/C_{11}$; the part in $G^2$ lowers the quartic term. For one wave along axis $i$,

$$F_i=-\frac{\alpha_i^2}{4\,[\,b-\gamma_i^2/(2vC_{11})\,]},$$

relative to the disordered film at the same $m$. Here $\alpha_i=a+g_he_h+g_td_i$, evaluated at the disordered strain.

At $m=0$ the energy is $-0.099$ eV with the axis normal to the film and $-0.084$ eV with the axis in the plane. At $m=1$ percent the values are $-0.098$ and $-0.104$ eV. In-plane tension favours the long axis in the plane, and the two orientations have equal energy at $m=0.73$ percent. At both 0 and 1 percent, with $c=1.0\times10^5$ eV/nm$^4$, numerical minimization over all three waves and $e_3$ also gives a single wave.

These values are for a single-domain film. Fine twins with axes along $x$ and $y$ fix only the mean in-plane strain. The difference $\delta=e_1-e_2$ then relaxes through $K_t\delta^2/4+g_tS\delta/2$, which lowers the in-plane quartic coefficient by a further $g_t^2/(4K_t)$. With wall energy neglected, the crossing moves to about 0.4 percent and the energy at $m=1$ percent becomes $-0.112$ eV. Mixtures of normal and in-plane domains can also spread the turn of the axis over a range of $m$.

### Neglected effects and the real material

Thermal motion is large on the scale of one formula unit. Treat a transverse wave there as an independent oscillator with the mass of two oxygen ions and curvature $2c^*S_1=268$ eV/nm$^2$. At 300 K its quantum is 0.019 eV, and its root-mean-square displacement, zero-point motion included, is 0.010 nm, or 32 percent of the ordered amplitude. This harmonic estimate leaves out the quartic terms and any passage to the other axes. The barrier of 0.025 eV, which assumes that the strain follows the rotation, is close to the thermal energy of 0.026 eV. For a single formula unit the surrounding crystal largely holds the strain. With the strain held at the value of the starting single-wave state the barrier rises to 0.037 eV; held at the cubic value, the formula with $b$ and $c$ gives 0.014 eV. For uniform rotation of a region of $N$ formula units, the barrier is $N$ times larger. At finite temperature $a$, $b$ and $c$ should therefore be read as coefficients of a free energy.

In a field $E$ of 3 MV/cm, a linear dielectric with relative permittivity $\varepsilon_r=30$ has a field energy that exceeds the vacuum value by $\tfrac12\varepsilon_0(\varepsilon_r-1)E^2v=0.0024$ eV per formula unit. If both states respond linearly with permittivities between 1 and 30, the field changes their energy difference by at most this amount, well below 0.031 eV. The margin is specific to this case. The energy scales with $\varepsilon_r-1$, tetragonal phases can exceed 30 in the plane, and the stress-free gap of the second example is only 0.0046 eV. A field-induced change to a polar phase, which zirconia films can show at such fields, is not covered by this estimate. Sixth-order terms are a more serious limit. At fixed amplitude, a term acting on the triple state alone would need 45 percent of that state's quartic energy to reverse the ranking. The amplitude responds, however. With a term $-kS^3$ the slope $a+2\beta_3S-3kS^2$ (stress-free coefficients) has no zero once $k>\beta_3^2/(3|a|)$. At the original amplitude $S_3$ such a term is only one sixth of the quartic energy. Below that size the energy along three equal waves keeps a local minimum, which stays above the single state; beyond it that minimum is gone. For any $k>0$ the energy falls without limit at large amplitude, so still higher orders are needed to define the lowest state.

None of these X-point orders produces a polarization. A twofold rotation about $z$ leaves all three amplitudes unchanged: for $q_1$ and $q_2$ the reversed displacement is compensated by one reversed sign factor, and for $q_3$ two sign factors cancel. The same holds about $x$. A polarization unchanged by both rotations must vanish.

Tetragonal hafnia and zirconia do show the alternating oxygen columns described here. The chosen displacement, energy gain and strain have roughly the right size, but the sign and size of $c$ are choices, not measurements. Bulk hafnia at room temperature is monoclinic, and the ferroelectric films used in memory have a polar orthorhombic phase. Both involve distortions outside this model, which ranks only the states built from these three waves. Real films also break the stress-free assumption: in this example, 1 percent in-plane strain on a single-domain film changes the lowest ordering energy from $-0.099$ to $-0.104$ eV and turns the tetragonal axis. Grain texture, dopants and surfaces are not sized here. The numerical output lists the values used above.

## Values computed for the example and the checks

```
Invariants of degree 1, 2, 3, 4: 0 1 0 2
Cubic invariants, cation density wave: 1
Strain times q^2 invariants: 2
Polarization times q^1..q^4 invariants: 0 0 0 0
Single: point-group order, proper, inversion: 16 8 True
Triple: point-group order, proper, inversion: 24 12 False
Input a = -200.0 eV/nm^2
Input clamped b = 1.2000e+05 eV/nm^4
Input clamped c = 1.0000e+05 eV/nm^4
Input gh = -900.0 eV/nm^2, gt = -1800.0 eV/nm^2
Input cubic lattice parameter = 0.510 nm
Volume per formula unit v = 0.03316 nm^3
Input C11 = 550 GPa, C12 = 100 GPa
v*(C11-C12) = 93.14 eV
v*(C11+2*C12) = 155.24 eV
Clamped single energy = -0.08333 eV per formula unit
Clamped triple energy = -0.06522 eV per formula unit
Strain shift of c = 3.4785e+04 eV/nm^4
Stress-free b* = 1.0058e+05 eV/nm^4
Stress-free c* = 1.3479e+05 eV/nm^4
Single amplitude = 0.03153 nm
Triple amplitude, each component = 0.01514 nm
Stress-free single energy = -0.09942 eV per formula unit
Stress-free double energy = -0.07447 eV per formula unit
Stress-free triple energy = -0.06873 eV per formula unit
Full numerical minimum = -0.09942 eV per formula unit
Triple minus single = 0.03070 eV per formula unit
Uniform barrier, double minus single = 0.02495 eV per f.u.
Volume strain of single state = 1.729 percent
Axial minus lateral strain = 1.921 percent
Reversal case: clamped c = -2.000e+04 eV/nm^4
Reversal case: stress-free c* = 1.479e+04 eV/nm^4
Reversal case: active waves clamped, free: 3 1
Reversal case: clamped minimum = -0.08824 eV per f.u.
Reversal case: free minimum = -0.09942 eV per f.u.
Film strain 0.0 percent: axis normal -0.09937, in plane -0.08361 eV per f.u.
Film strain 1.0 percent: axis normal -0.09775, in plane -0.10386 eV per f.u.
Film strain where the axis turns = 0.731 percent
Thermal energy at 300 K = 0.02585 eV
Transverse curvature = 268.02 eV/nm^2
Transverse mode quantum = 0.01871 eV
Local transverse rms at 300 K = 0.01003 nm
rms divided by single amplitude = 0.318
Input field = 3.0 MV/cm, relative permittivity = 30
Dielectric field energy = 0.00239 eV per formula unit
Sixth-order/quartic energy to reverse order = 0.447
```
